# Effective dissolution valence of silicon in HF from hydrogen evolution: a numerical check

```python
"""Effective dissolution valence of silicon anodised in HF.

Result under test: n = 4 - 2 h, hence n = 2.2 for h = 0.9.
n : elementary charges through the external circuit per dissolved Si atom
h : H2 molecules formed at the silicon electrode per dissolved Si atom
Wider balance: n = 4 - 2 h - s - 4 o, where
s : hydrogen atoms stored on pore walls per dissolved Si atom
o : O2 molecules reduced to water at the silicon per dissolved Si atom
Wall estimate: s = 4 sqrt(2) a0 / (pi d), for straight [001] pores of
diameter d in a crystal with lattice parameter a0, one H per cut bond.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import linprog

# Composition of each species; q is its charge.
SPECIES = {
    "Si": {"Si": 1},
    "HF": {"H": 1, "F": 1},
    "HF2-": {"H": 1, "F": 2, "q": -1},
    "H+": {"H": 1, "q": 1},
    "H2": {"H": 2},
    "wall H": {"H": 1},
    "O2": {"O": 2},
    "H2O": {"H": 2, "O": 1},
    "SiF6 2-": {"Si": 1, "F": 6, "q": -2},
    "Si(OH)4": {"Si": 1, "O": 4, "H": 4},
    "SiF2": {"Si": 1, "F": 2},
    "e-": {"q": -1},
}


def balance(fixed, free):
    """Solve conservation of atoms and charge; products are positive."""
    unknown = {name: sp.Symbol("x%d" % i) for i, name in enumerate(free)}
    amounts = {**fixed, **unknown}
    equations = []
    for item in ("Si", "H", "F", "O", "q"):
        total = sp.expand(sum(amount * SPECIES[name].get(item, 0)
                              for name, amount in amounts.items()))
        if total != 0:
            equations.append(total)
    solution = sp.solve(equations, list(unknown.values()), dict=True)[0]
    return {name: sp.expand(solution[x]) for name, x in unknown.items()}


# Valence from conservation laws alone, for several chemistries.
h, s, o = sp.symbols("h s o", nonnegative=True)
main = balance({"Si": -1, "H2": h}, ["HF", "H+", "SiF6 2-", "e-"])
bifluoride = balance({"Si": -1, "H2": h}, ["HF2-", "H+", "SiF6 2-", "e-"])
hydroxide = balance({"Si": -1, "H2": h}, ["H2O", "H+", "Si(OH)4", "e-"])
divalent = balance({"Si": -1, "H2": h}, ["HF", "H+", "SiF2", "e-"])
wide = balance({"Si": -1, "H2": h, "wall H": s, "O2": -o},
               ["HF", "H+", "SiF6 2-", "H2O", "e-"])
for case in (main, bifluoride, hydroxide):
    assert sp.expand(case["e-"] - (4 - 2 * h)) == 0
assert sp.expand(main["H+"] - (6 - 2 * h)) == 0
assert sp.expand(divalent["e-"] - (2 - 2 * h)) == 0
assert sp.expand(wide["e-"] - (4 - 2 * h - s - 4 * o)) == 0

h_given = sp.Rational(9, 10)
valence = float(main["e-"].subs(h, h_given))
protons = float(main["H+"].subs(h, h_given))
assert abs(valence - 2.2) < 1e-12

# Without wall H or O2, the complete cell has a fixed H2 yield per Si.
cell = balance({"Si": -1}, ["HF", "H+", "SiF6 2-", "H2"])
cathode_h2 = valence / 2
assert abs(float(cell["H2"]) - float(h_given) - cathode_h2) < 1e-12

# Mixtures of routes that carry 0, 2 or 4 charges per silicon atom.
route_charge = np.array([0.0, 2.0, 4.0])
route_h2 = np.array([
    float(balance({"Si": -1, "e-": q}, ["HF", "H+", "SiF6 2-", "H2"])["H2"])
    for q in (0, 2, 4)])


def mixture_range(quantity):
    """Smallest and largest mean of a quantity at the given hydrogen yield."""
    limits = []
    for sign in (1, -1):
        result = linprog(sign * quantity, A_eq=[np.ones(3), route_h2],
                         b_eq=[1.0, float(h_given)], bounds=[(0, 1)] * 3)
        assert result.success
        limits.append(sign * result.fun)
    return limits


charge_range = mixture_range(route_charge)
share_range = mixture_range(np.array([0.0, 1.0, 0.0]))
assert np.allclose(charge_range, valence, atol=1e-8)
assert np.allclose(share_range, [0.0, 0.9], atol=1e-8)

# Worked example: rough typical values for mesoporous p+ silicon.
current_density = 0.020       # A/cm2
duration = 600.0              # s
porosity = 0.65
molar_mass = 28.085           # g/mol
temperature = 298.15          # K
pressure_torr = 760.0
faraday = constants.e * constants.N_A
a0_cm = constants.physical_constants["lattice parameter of silicon"][0] * 100
a0_nm = a0_cm * 1e7
molar_volume = constants.N_A * a0_cm**3 / 8
charge = current_density * duration
silicon = charge / (valence * faraday)
mass_mg = silicon * molar_mass * 1e3
hydrogen = float(h_given) * silicon
pressure_pa = pressure_torr * constants.torr
gas_cm3 = hydrogen * constants.R * temperature / pressure_pa * 1e6
thickness_cm = silicon * molar_volume / porosity
mass_if_two = charge * molar_mass / (2 * faraday) * 1e3
mass_if_four = charge * molar_mass / (4 * faraday) * 1e3

# Diamond lattice on a grid of spacing a0/4, with a drilled pore.
BONDS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]


def count_pore(cells, samples=60):
    """Mean removed atoms, wall H per removed atom, same after pruning."""
    rng = np.random.default_rng(7)
    width = 4 * cells
    i, j, k = np.indices((width, width, 4))
    sum_mod = (i + j + k) % 4
    even = (i % 2 == 0) & (j % 2 == 0) & (k % 2 == 0) & (sum_mod == 0)
    odd = (i % 2 == 1) & (j % 2 == 1) & (k % 2 == 1) & (sum_mod == 3)
    atoms = even | odd
    assert atoms.sum() == 8 * cells**2
    radius = width * np.sqrt(porosity / np.pi)

    def neighbours(kept):
        number = np.zeros(kept.shape, dtype=int)
        for bond in BONDS:
            back = tuple(-b for b in bond)
            ahead = np.roll(kept, back, axis=(0, 1, 2))
            behind = np.roll(kept, bond, axis=(0, 1, 2))
            number += np.where(even, ahead, behind)
        return number

    totals = np.zeros(4)
    for _ in range(samples):
        centre = rng.uniform(0, width, 2)
        dx = (i - centre[0] + width / 2) % width - width / 2
        dy = (j - centre[1] + width / 2) % width - width / 2
        kept = atoms & (dx**2 + dy**2 > radius**2)
        number = neighbours(kept)
        totals[0] += atoms.sum() - kept.sum()
        totals[1] += (4 - number)[kept].sum()
        while True:
            loose = kept & (number <= 1)
            if not loose.any():
                break
            kept = kept & ~loose
            number = neighbours(kept)
        totals[2] += atoms.sum() - kept.sum()
        totals[3] += (4 - number)[kept].sum()
    return (totals[0] / samples, totals[1] / totals[0],
            totals[3] / totals[2])


pores = []
for cells in (20, 8):
    diameter = 2 * cells * a0_nm * np.sqrt(porosity / np.pi)
    formula = 4 * np.sqrt(2) * a0_nm / (np.pi * diameter)
    removed, counted, pruned = count_pore(cells)
    # Three per cent allows for sampling of pore positions on the lattice.
    assert abs(counted / formula - 1) < 0.03
    # Thickness from counting charges atom by atom, one lattice period deep.
    charge_per_period = removed * valence * constants.e / (cells * a0_cm)**2
    thickness_counted = a0_cm * charge / charge_per_period
    assert abs(thickness_counted / thickness_cm - 1) < 0.01
    pores.append((diameter, formula, counted, pruned))

# Other neglected effects, from rough solution properties.
electrolyte_volume = 20.0     # cm3 per cm2 of wafer
h2_solubility = 8e-7          # mol/cm3, rough value for water
o2_concentration = 2.5e-7     # mol/cm3, rough value for aerated water
o2_diffusion = 2e-5           # cm2/s
diffusion_layer = 0.01        # cm
h2_capacity = h2_solubility * electrolyte_volume
gas_error = 2 * h2_capacity / silicon
o2_flux = o2_diffusion * o2_concentration / diffusion_layer
o2_current = 4 * faraday * o2_flux
o2_shift = 4 * o2_flux / (silicon / duration)

print(f"H2 at anode per Si: {float(h_given):.1f}")
print(f"effective valence n: {valence:.1f}")
print(f"H+ released per Si: {protons:.1f}")
print(f"H2 at cathode per Si: {cathode_h2:.1f}")
print(f"H2 in whole cell per Si: {float(cell['H2']):.1f}")
print(f"H2 of routes with 0, 2, 4 charges: {route_h2}")
print(f"mixture valence, min and max: {charge_range[0]:.2f}, "
      f"{charge_range[1]:.2f}")
print(f"two-charge share, min and max: {abs(share_range[0]):.2f}, "
      f"{share_range[1]:.2f}")
print(f"current density: {current_density * 1e3:.0f} mA/cm2")
print(f"duration: {duration / 60:.0f} min")
print(f"porosity: {porosity:.2f}")
print(f"temperature: {temperature:.2f} K")
print(f"pressure: {pressure_torr:.0f} Torr")
print(f"Faraday constant: {faraday:.1f} C/mol")
print(f"Si molar mass: {molar_mass:.3f} g/mol")
print(f"Si lattice parameter: {a0_nm * 10:.4f} angstrom")
print(f"Si molar volume: {molar_volume:.3f} cm3/mol")
print(f"charge passed: {charge:.1f} C/cm2")
print(f"Si dissolved: {silicon * 1e6:.2f} umol/cm2")
print(f"Si mass loss: {mass_mg:.3f} mg/cm2")
print(f"mass loss if n were 2: {mass_if_two:.3f} mg/cm2")
print(f"mass loss if n were 4: {mass_if_four:.3f} mg/cm2")
print(f"anode H2: {hydrogen * 1e6:.2f} umol/cm2")
print(f"anode H2 volume, dry: {gas_cm3:.3f} cm3 per cm2")
print(f"porous layer thickness: {thickness_cm * 1e4:.2f} um")
for label, (diameter, formula, counted, pruned) in zip(
        ("mesopore", "fine pore"), pores):
    print(f"{label} diameter: {diameter:.2f} nm")
    print(f"{label} wall H per Si, formula: {formula:.3f}")
    print(f"{label} wall H per Si, counted: {counted:.3f}")
    print(f"{label} wall H per Si, pruned: {pruned:.3f}")
    print(f"{label} n with formula wall H: {valence - formula:.2f}")
    print(f"{label} n with pruned wall H: {valence - pruned:.2f}")
print(f"electrolyte volume: {electrolyte_volume:.0f} cm3 per cm2")
print(f"H2 solubility, rough: {h2_solubility * 1e6:.1f} mmol/L")
print(f"H2 electrolyte can hold: {h2_capacity * 1e6:.1f} umol/cm2")
print(f"held H2 / anode H2: {h2_capacity / hydrogen:.2f}")
print(f"error in n if held H2 is missed, Si weighed: {gas_error:.2f}")
print(f"O2 concentration, rough: {o2_concentration * 1e6:.2f} mmol/L")
print(f"O2 diffusion coefficient, rough: {o2_diffusion:.0e} cm2/s")
print(f"diffusion layer, rough: {diffusion_layer * 1e4:.0f} um")
print(f"O2 limiting current: {o2_current * 1e3:.2f} mA/cm2")
print(f"lowering of n by O2: {o2_shift:.3f}")
print("every check passed")
```

Running it gives:

```
H2 at anode per Si: 0.9
effective valence n: 2.2
H+ released per Si: 4.2
H2 at cathode per Si: 1.1
H2 in whole cell per Si: 2.0
H2 of routes with 0, 2, 4 charges: [2. 1. 0.]
mixture valence, min and max: 2.20, 2.20
two-charge share, min and max: 0.00, 0.90
current density: 20 mA/cm2
duration: 10 min
porosity: 0.65
temperature: 298.15 K
pressure: 760 Torr
Faraday constant: 96485.3 C/mol
Si molar mass: 28.085 g/mol
Si lattice parameter: 5.4310 angstrom
Si molar volume: 12.059 cm3/mol
charge passed: 12.0 C/cm2
Si dissolved: 56.53 umol/cm2
Si mass loss: 1.588 mg/cm2
mass loss if n were 2: 1.746 mg/cm2
mass loss if n were 4: 0.873 mg/cm2
anode H2: 50.88 umol/cm2
anode H2 volume, dry: 1.245 cm3 per cm2
porous layer thickness: 10.49 um
mesopore diameter: 9.88 nm
mesopore wall H per Si, formula: 0.099
mesopore wall H per Si, counted: 0.099
mesopore wall H per Si, pruned: 0.099
mesopore n with formula wall H: 2.10
mesopore n with pruned wall H: 2.10
fine pore diameter: 3.95 nm
fine pore wall H per Si, formula: 0.247
fine pore wall H per Si, counted: 0.248
fine pore wall H per Si, pruned: 0.248
fine pore n with formula wall H: 1.95
fine pore n with pruned wall H: 1.95
electrolyte volume: 20 cm3 per cm2
H2 solubility, rough: 0.8 mmol/L
H2 electrolyte can hold: 16.0 umol/cm2
held H2 / anode H2: 0.31
error in n if held H2 is missed, Si weighed: 0.57
O2 concentration, rough: 0.25 mmol/L
O2 diffusion coefficient, rough: 2e-05 cm2/s
diffusion layer, rough: 100 um
O2 limiting current: 0.19 mA/cm2
lowering of n by O2: 0.021
every check passed
```
